# Electron Energy Loss to a Remote Phonon: the Bose-Difference Law

Channel electrons without drift, thermalised at temperature \(T_e\), lose energy to a remote phonon of single frequency \(\omega_0\) at the rate per unit area

\[
P=\hbar\omega_0\,\Gamma(T_e,n)\,\big[N(T_e)-N(T_L)\big],\qquad N(T)=\frac{1}{e^{\hbar\omega_0/kT}-1}.
\]

Here \(T_L\) is the lattice temperature, \(n\) is the sheet density, and \(P>0\) means that energy leaves the electrons. The coefficient \(\Gamma\) is positive and independent of \(T_L\), but it depends on \(T_e\) and \(n\). The loss is therefore proportional to the Bose difference when \(T_L\) varies at fixed \(T_e\) and \(n\). When \(T_e\) varies, the coefficient changes too. The mode frequency and the dielectric constants are taken as independent of temperature.

The derivation treats the electron-phonon coupling to lowest order, by the golden rule. Take two one-electron states, a lower one \(l\) and an upper one \(u\), with \(E_u-E_l=\hbar\omega_0\). An electron falling from \(u\) to \(l\) emits a phonon, with a rate proportional to \(N_L+1\), where \(N_L=N(T_L)\). An electron rising from \(l\) to \(u\) absorbs one, with a rate proportional to \(N_L\). The squared matrix element is the same for both. With the Pauli factors included, the net emission of the pair is proportional to

\[
R=(N_L+1)f_u(1-f_l)-N_Lf_l(1-f_u).
\]

The products \(f_uf_l\) multiplied by \(N_L\) cancel, which leaves

\[
R=f_u(1-f_l)-N_L(f_l-f_u).
\]

Thermalisation enters now. For \(f(E)=1/(e^{(E-\mu)/kT_e}+1)\) we have \(1-f=e^{(E-\mu)/kT_e}f\), so

\[
f_u(1-f_l)=f_uf_l\,e^{(E_l-\mu)/kT_e}.
\]

The difference of occupations contains the same product:

\[
f_l-f_u=f_lf_u\left(\frac1{f_u}-\frac1{f_l}\right)
=f_lf_u\,e^{(E_l-\mu)/kT_e}\left(e^{\hbar\omega_0/kT_e}-1\right).
\]

Dividing the first by the second gives

\[
f_u(1-f_l)=N(T_e)(f_l-f_u),\qquad
R=(f_l-f_u)\big[N(T_e)-N_L\big].
\]

The Bose function of the electron temperature appears although the electrons are fermions, because emission and absorption by each pair must balance when the phonon has the electrons' temperature. The bracket is the same for every pair, whatever its energy, and comes out of the sum. Since \(f_l>f_u\), what remains is positive. The argument used energies and occupations, not plane waves, so it also holds for the one-electron eigenstates of an elastically disordered channel, with their own matrix elements in \(\Gamma\).

For a uniform channel the sum can be written out. Let the electrons occupy one subband with isotropic in-plane mass \(m\), spin degeneracy 2 and valley degeneracy \(g_v\), with spin and valley conserved. Write the squared coupling as \(|M_q|^2=C(q)/A\), where \(A\) is the area. Then

\[
\frac{P}{\hbar\omega_0}=\sum_{\mathbf q}\frac{C(q)}{A}\,\frac{2\pi}{\hbar}\,2g_v\sum_{\mathbf k}\frac{R}{A}\,
\delta(E_{\mathbf k+\mathbf q}-E_{\mathbf k}-\hbar\omega_0).
\]

The sum over \(\mathbf k\) is the absorptive part of the electron density response

\[
\chi(q,\omega)=\frac{2g_v}{A}\sum_{\mathbf k}\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{E_{\mathbf k}-E_{\mathbf k+\mathbf q}+\hbar\omega+i0}.
\]

Because \(\mathrm{Im}\,(x+i0)^{-1}=-\pi\delta(x)\), \(-\mathrm{Im}\,\chi\) equals \(\pi(2g_v/A)\sum(f_{\mathbf k}-f_{\mathbf k+\mathbf q})\delta(\ldots)\). Replacing \(A^{-1}\sum_{\mathbf q}\) by \(\int q\,dq/2\pi\) gives

\[
\Gamma=\int_0^\infty\frac{q\,dq}{2\pi}\,C(q)\,\frac2\hbar\big[-\mathrm{Im}\,\chi(q,\omega_0;T_e,n)\big].
\]

Take \(x\) along \(\mathbf q\). The energy condition \(\hbar^2(2k_xq+q^2)/2m=\hbar\omega_0\) fixes \(k_x=k_0=m\omega_0/\hbar q-q/2\), and the delta function contributes \(m/\hbar^2q\). With \(E_*=\hbar^2(k_0^2+k_y^2)/2m\),

\[
-\mathrm{Im}\,\chi=\frac{g_vm}{2\pi\hbar^2q}\int_{-\infty}^{\infty}dk_y\,\big[f(E_*)-f(E_*+\hbar\omega_0)\big].
\]

In the nondegenerate limit the integral is Gaussian. There \(f=e^{(\mu-E)/kT_e}\), \(n=(g_vmkT_e/\pi\hbar^2)e^{\mu/kT_e}\), and \(\int dk_y\,e^{-\hbar^2k_y^2/2mkT_e}=\sqrt{2\pi mkT_e}/\hbar\). With \(E_q=\hbar^2q^2/2m\), the energy in \(k_0\) is \((\hbar\omega_0-E_q)^2/4E_q\), so

\[
-\mathrm{Im}\,\chi=\frac{n}{\hbar q}\sqrt{\frac{\pi m}{2kT_e}}\left(1-e^{-\hbar\omega_0/kT_e}\right)
\exp\!\left[-\frac{(\hbar\omega_0-E_q)^2}{4E_qkT_e}\right].
\]

The first two temperature factors fall as \(T_e\) rises. The last one rises, but only towards 1, so the three cannot cancel at all temperatures and \(\Gamma\) is not constant.

The coupling \(C(q)\) follows from electrostatics. Let a polar oxide fill \(z<0\) and a medium of permittivity \(\epsilon_s\) fill \(z>0\), with retardation neglected. Near its polar mode the oxide has

\[
\epsilon_{ox}(\omega)=\epsilon_h+\frac{(\epsilon_l-\epsilon_h)\omega_T^2}{\omega_T^2-\omega^2},
\]

where \(\epsilon_l\) and \(\epsilon_h\) are the values below and above the mode. A free surface oscillation has potential \(e^{-q|z|}\). Continuity of the normal displacement requires \(\epsilon_{ox}+\epsilon_s=0\), that is, \((\epsilon_h+\epsilon_s)(\omega_T^2-\omega^2)+(\epsilon_l-\epsilon_h)\omega_T^2=0\). Hence

\[
\omega_0=\omega_T\sqrt{\frac{\epsilon_l+\epsilon_s}{\epsilon_h+\epsilon_s}},
\]

which is independent of \(q\). This geometry is what makes the remote phonon a single-frequency one.

To find the strength, put a static electron at height \(z\). Its Hamiltonian with the modes is

\[
H=\sum_{\mathbf q}\left[\hbar\omega_0b^\dagger_{\mathbf q}b_{\mathbf q}
+M_qe^{i\mathbf q\cdot\mathbf r}b_{\mathbf q}+M_q^*e^{-i\mathbf q\cdot\mathbf r}b^\dagger_{\mathbf q}\right].
\]

Completing the square lowers the energy by \(|M_q|^2/\hbar\omega_0\) for each \(\mathbf q\). The same energy is the lattice part of the image interaction. At the interface, an incoming potential of unit amplitude, a reflected one \(r\) and a transmitted one \(1+r\) satisfy \(\epsilon_s(1-r)=\epsilon_{ox}(1+r)\). Thus

\[
r=\frac{\epsilon_s-\epsilon_{ox}}{\epsilon_s+\epsilon_{ox}}=\frac{2\epsilon_s}{\epsilon_s+\epsilon_{ox}}-1 .
\]

The interaction with the reflected field, including the factor \(\tfrac12\) for an induced field, is \(e^2re^{-2qz}/(4A\epsilon_0\epsilon_sq)\) per \(\mathbf q\). Its value with the lattice responding (\(\epsilon_l\)) minus its value with the lattice frozen (\(\epsilon_h\)) is

\[
-\frac{|M_q|^2}{\hbar\omega_0}=-\frac{e^2K}{2A\epsilon_0q}e^{-2qz},\qquad
K=\frac1{\epsilon_h+\epsilon_s}-\frac1{\epsilon_l+\epsilon_s}.
\]

The amplitude \(M_q\) thus decays as \(e^{-qz}\). For an electron in a subband \(\psi(z)\) this amplitude is averaged over \(|\psi|^2\) before squaring:

\[
C(q)=\frac{e^2\hbar\omega_0K}{2\epsilon_0q}F(q)^2,\qquad F(q)=\int|\psi(z)|^2e^{-qz}dz .
\]

For the lowest state of a film of thickness \(w\) with hard walls, beginning at \(z=t\), the density is \((1/w)[1-\cos(2\pi(z-t)/w)]\), and integration gives

\[
F(q)=e^{-qt}\,\frac{1-e^{-qw}}{qw}\,\frac{4\pi^2}{4\pi^2+q^2w^2}.
\]

As an example, take a 3 nm silicon film separated by a 0.7 nm interlayer from HfO\(_2\), with \(n=3\times10^{12}\ \mathrm{cm^{-2}}\), \(T_e=400\) K and \(T_L=300\) K. The occupied valleys have \(m=0.19\,m_e\) and \(g_v=2\). Rough dielectric values are \(\epsilon_s=11.7\), \(\epsilon_l=22\), \(\epsilon_h=6.6\) and \(\hbar\omega_T=12\) meV. In the base model everything above the oxide has the permittivity of silicon. Then

\[
\hbar\omega_0=12\sqrt{\frac{33.7}{18.3}}=16.3\ \mathrm{meV},\qquad
K=\frac1{18.3}-\frac1{33.7}=0.0250 .
\]

The occupations are \(N(400\,\mathrm K)=1.656\) and \(N(300\,\mathrm K)=1.140\), which differ by 0.516. The integral gives \(\Gamma/n=3.68\ \mathrm{ps^{-1}}\), so the loss per electron is

\[
16.28\ \mathrm{meV}\times3.676\ \mathrm{ps^{-1}}\times0.5163=30.9\ \mathrm{meV/ps}=4.95\ \mathrm{nW}.
\]

Multiplication by the density gives \(1.49\times10^4\ \mathrm{W/cm^2}\). The excess thermal energy of the electrons over its value at 300 K, divided by this loss, is 0.28 ps.

The law was tested against a sum of emission minus absorption over initial energy and scattering angle, which uses neither the Fermi identity nor the response function. The pairs \((n,T_e)\) were \((3\times10^{12}\ \mathrm{cm^{-2}},400\ \mathrm K)\), the degenerate case \((10^{13}\ \mathrm{cm^{-2}},100\ \mathrm K)\), and \((10^{12}\ \mathrm{cm^{-2}},600\ \mathrm K)\), each with lattice temperatures of 80, 300 and 500 K. All nine losses agreed to within 2 parts in \(10^4\).

At fixed \(T_e=400\) K, the loss is \(2.94\times10^4\ \mathrm{W/cm^2}\) for \(T_L=200\) K and \(7.5\times10^3\ \mathrm{W/cm^2}\) for 350 K. It vanishes at 400 K and is \(-1.50\times10^4\ \mathrm{W/cm^2}\) at 500 K, where the lattice heats the electrons. These values are nearly linear in \(T_L\) because \(N(T)\simeq kT/\hbar\omega_0-\tfrac12+\hbar\omega_0/12kT\), and the third term stays below 0.08 from 200 K upwards. The constant cancels in the difference, and neglecting the third term leaves

\[
P\simeq\Gamma(T_e,n)\,k(T_e-T_L).
\]

For the example, \(k(T_e-T_L)=8.62\) meV, against \(\hbar\omega_0[N(T_e)-N(T_L)]=8.41\) meV. In the opposite limit of a cold lattice, \(N_L\to0\). For nondegenerate electrons the product \((1-e^{-\hbar\omega_0/kT_e})N(T_e)\) is then \(e^{-\hbar\omega_0/kT_e}\), the thermal weight of electrons with enough energy to emit.

The coefficient itself changes with electron temperature. At fixed density, \(\Gamma/n\) is 4.53, 3.68, 3.08 and 2.64 \(\mathrm{ps^{-1}}\) at 300, 400, 500 and 600 K. Keeping its 300 K value at \(T_e=600\) K would overestimate the loss by a factor of \(4.53/2.64=1.72\).

Thermalisation is a real condition. For any isotropic distribution the loss is still linear in \(N_L\), but it vanishes at the occupation \(N_*\), the weighted sum of \(f_u(1-f_l)\) divided by that of \(f_l-f_u\). Consider an equal mixture of Fermi distributions at 300 and 600 K, both at the example's density. Its energy equals that of a thermal gas at 450 K, for which \(N=1.92\), yet the computed balance occupation is \(N_*=1.73\). Mean energy alone does not determine the exchange.

The absence of drift matters as well. Let a Fermi distribution move with velocity \(\mathbf v\). In its rest frame, the transition with momentum \(\hbar\mathbf q\) costs

\[
\Omega=\hbar\omega_0-\hbar\mathbf q\cdot\mathbf v .
\]

The identity then gives \(N\) at energy \(\Omega\) rather than \(\hbar\omega_0\), and the bracket depends on the direction of \(\mathbf q\). For nondegenerate electrons, write \(-\mathrm{Im}\,\chi=S(\Omega)(1-e^{-\Omega/kT_e})\), with \(S\propto\exp[-(\Omega-E_q)^2/4E_qkT_e]\). Set \(N_L=N_0\equiv N(T_e)\). The net emission at given \(\mathbf q\) is proportional to

\[
G(\Omega)=S(\Omega)\,h(\Omega),\qquad h=(1+N_0)e^{-\Omega/kT_e}-N_0 .
\]

At \(\Omega=\hbar\omega_0\) we have \(h=0\), \(h'=-N_0/kT_e\) and \(h''=N_0/(kT_e)^2\), because \((1+N_0)e^{-\hbar\omega_0/kT_e}=N_0\). Also \(S'/S=-(\hbar\omega_0-E_q)/2E_qkT_e\). Therefore

\[
G''=2S'h'+Sh''=\frac{SN_0}{(kT_e)^2}\left[\frac{\hbar\omega_0-E_q}{E_q}+1\right]
=\frac{SN_0\hbar\omega_0}{E_q(kT_e)^2}.
\]

Averaging over directions removes the first-order term. Since \(\langle(\hbar\mathbf q\cdot\mathbf v)^2\rangle=\tfrac12\hbar^2q^2v^2=mv^2E_q\), the second-order term is

\[
\tfrac12G''mv^2E_q=SN_0\,\frac{\hbar\omega_0}{kT_e}\,\frac{mv^2}{2kT_e}.
\]

The factor \(E_q\) has cancelled. Raising the phonon occupation by \(\delta N\) changes the emission by \(-S(1-e^{-\hbar\omega_0/kT_e})\delta N=-S\,\delta N/(1+N_0)\). Balance therefore requires

\[
\delta N=N_0(1+N_0)\frac{\hbar\omega_0}{kT_e}\frac{mv^2}{2kT_e}
=\frac{dN}{dT}\bigg|_{T_e}\frac{mv^2}{2k}.
\]

To order \(v^2\), a slowly drifting nondegenerate gas balances a lattice at \(T_e+mv^2/2k\), whatever the form of \(C(q)\). Direct counting at \(10^9\ \mathrm{cm^{-2}}\), 400 K and \(5\times10^5\) cm/s gave the same shift of the balance occupation to within the 3% allowed by the test.

The example's gas is partly degenerate, and its balance shift is only about two thirds of the nondegenerate value. There, a drift of \(3\times10^6\) cm/s raises the loss by 2.8% at fixed \(T_e\). With both temperatures at 400 K it leaves a loss of about \(560\ \mathrm{W/cm^2}\), where the driftless law gives zero.

The phonons need not stay at lattice temperature either. One mode gains quanta at the rate \(\gamma_q[N(T_e)-N_q]\), with \(\gamma_q=(2/\hbar)C(q)[-\mathrm{Im}\,\chi]\). If it relaxes towards the lattice with lifetime \(\tau\), the steady state obeys

\[
\gamma_q[N(T_e)-N_q]=\frac{N_q-N_L}{\tau}
\quad\Rightarrow\quad
N(T_e)-N_q=\frac{N(T_e)-N_L}{1+\gamma_q\tau}.
\]

Inserting this into the loss replaces \(\gamma_q\) by \(\gamma_q/(1+\gamma_q\tau)\) in \(\Gamma\). The Bose difference survives in this relaxation-time model if \(\tau\) is independent of \(T_L\), but the coefficient falls. For an assumed lifetime of 1 ps the example's loss drops to 0.15 of its base value.

Screening has a similar effect. In the random-phase approximation, at the unshifted phonon frequency, \(C(q)\) is divided by \(|\epsilon(q,\omega_0)|^2\). Here \(\epsilon(q,\omega_0)=1-V_q\chi(q,\omega_0)\), where \(V_q\) is the electron-electron repulsion \(e^2/2\epsilon_0\epsilon_sq\) of uniform silicon, averaged over the film; its image in the oxide is left out. This electron dielectric function depends on \(T_e\) and \(n\), not on \(T_L\), so the form of the law is kept. One wavevector needs care. Near \(q=0.025\ \mathrm{nm^{-1}}\) the almost undamped two-dimensional plasmon crosses the phonon and \(\mathrm{Re}\,\epsilon\) vanishes. There \(1/|\epsilon|^2\) has a peak only about \(10^{-6}\ \mathrm{nm^{-1}}\) wide but of finite weight, which an ordinary grid misses. With this peak left out, the loss falls to 0.13 of the base value, and the energy relaxation time grows from 0.28 to about 2.1 ps. The peak adds a further 0.03, giving 0.16 and 1.7 ps. That part is not a reliable loss, because plasmon and phonon hybridise at the crossing and the flow through those modes is limited by the phonon lifetime. Including the image, with permittivity \(\epsilon_h\) for the oxide, would give 0.11 instead of 0.13 without the peak, and 0.13 instead of 0.16 with it.

Screening also decides whether the golden rule can be trusted here. The electrons give the phonon a width \(\hbar\gamma_q\), which should be small compared with \(\hbar\omega_0\). Without screening its average, weighted by the loss, is about 0.8 of \(\hbar\omega_0\), so lowest-order coupling is not justified for the base number. With screening the average falls to about 0.04 away from the plasmon crossing; at the crossing itself \(\hbar\gamma_q\) far exceeds \(\hbar\omega_0\) and the golden rule fails. The base number is thus a reference value for the formula, not a prediction for a device.

Set beside a real thin silicon channel under HfO\(_2\), the parameters are rough, and several further assumptions fail appreciably. The following ratios are relative to the base loss, with one change made at a time. Giving the interlayer and the region beyond the film a permittivity of 3.9 multiplies the loss by 1.6. The mode then disperses between 17.5 and 18.9 meV over the computed wavevectors, so the law holds for each \(q\) separately and no single Bose difference factors out exactly. A mobility of 200 cm\(^2\)/Vs implies a collision broadening of 30 meV, larger than the phonon energy. The Mermin response, which adds momentum relaxation while conserving particle number, then gives a ratio of 0.77. Nonparabolicity of 0.5 per eV raises the loss by 2.5%, and about 6% of the electrons would sit in higher subbands at 400 K, rising to about 20% at 600 K, where the one-subband values of \(\Gamma/n\) are less reliable.

Two further channels add to the loss. A second HfO\(_2\) mode near 50 meV contributes about 0.4 of the base loss, and silicon's own 62 meV intervalley phonon, with a rough coupling, contributes 0.86. Each has its own Bose difference, so the total is a sum of such terms and not one term with an adjusted coefficient. The intervalley figure also exceeds the screened remote loss of 0.13 to 0.16, so for these parameters the remote mode need not be the main path by which the electrons cool.

These corrections should not be multiplied together. Screening, for instance, lowers \(\gamma_q\) above about \(0.04\ \mathrm{nm^{-1}}\) and so weakens the hot-phonon reduction. For the 1 ps lifetime the two effects together leave about 0.08 of the base loss. That is 0.60 of the screened value 0.13, against a factor of 0.15 without screening. The plasmon peak is cut off by \(1/(1+\gamma_q\tau)\) and adds almost nothing to this combined value. The numerical output lists most of the values behind these estimates.

## Values computed for the example and the checks

```
In-plane mass: 0.19 m_e
Silicon permittivity: 11.7
HfO2 permittivity below the mode: 22
HfO2 permittivity above the mode: 6.6
HfO2 transverse phonon energy: 12 meV
Interlayer thickness: 0.7 nm
Film thickness: 3 nm
Sheet density: 3e+12 cm^-2
Electron temperature: 400 K
Lattice temperature: 300 K
Remote phonon energy: 16.28 meV
Mode strength K: 0.02497
Chemical potential above subband edge: -10.83 meV
Bose occupation at Te: 1.656
Bose occupation at TL: 1.14
Bose difference: 0.5163
Gamma per electron: 3.676 1/ps
Loss from formula: 1.485e+04 W/cm^2
Loss from direct counting: 1.485e+04 W/cm^2
Loss per electron: 4.952 nW
Energy relaxation time, this mode: 0.2758 ps
Relative shift on halving grids: 5.177e-07
Loss at Te=400 K, TL=200 K: 2.935e+04 W/cm^2
Loss at Te=400 K, TL=350 K: 7454 W/cm^2
Loss at Te=400 K, TL=400 K: 0 W/cm^2
Loss at Te=400 K, TL=500 K: -1.5e+04 W/cm^2
Gamma per electron at Te=300 K: 4.534 1/ps
Gamma per electron at Te=350 K: 4.063 1/ps
Gamma per electron at Te=500 K: 3.078 1/ps
Gamma per electron at Te=600 K: 2.638 1/ps
Mixture 300 K + 600 K: energy-equivalent temperature: 450.4 K
Mixture: Bose occupation at that temperature: 1.918
Mixture: occupation at zero loss: 1.73
Slow-drift test: velocity: 5e+05 cm/s
Slow-drift test: counted shift / law: 1
Drift velocity for sizing: 3e+06 cm/s
Loss with drift / driftless loss: 1.028
Drift loss at TL=Te=400 K: 555.7 W/cm^2
Phonon lifetime assumed: 1 ps
Loss ratio, hot phonons: 0.1504
Loss ratio, dynamic screening: 0.1311
Mobility assumed: 200 cm^2/Vs
Collision broadening hbar/tau: 30.47 meV
Loss ratio, collision broadening: 0.7744
Loss ratio, true layered stack: 1.613
Stack mode energy, lowest: 17.49 meV
Stack mode energy, highest: 18.85 meV
Loss ratio, nonparabolic band (0.5 per eV): 1.025
Share of electrons in higher subbands: 5.85 %
Second HfO2 mode energy: 50.25 meV
Second HfO2 mode loss / main loss: 0.3759
Silicon intervalley phonon energy: 62 meV
Silicon intervalley loss / main loss: 0.8606
```
